# Phase Lag of Desorption under a Modulated Beam: verification in Python

```python
"""
Phase lag of the desorbing flux under a sinusoidally modulated beam.

Result under test: for coverage-independent sticking and first-order loss,
the desorbing flux lags the arriving beam by arctan(omega * tau), where tau
is the mean residence time over all loss channels. With site blocking or
coverage-dependent desorption the weak-modulation lag is arctan(omega/lam).

Symbols
  theta    coverage (fraction of sites), N site density
  arrival  sticking flux / N at zero modulation, in 1/s
  depth    relative modulation depth of the beam
  omega    angular frequency, in rad/s
  k_des    first-order desorption rate, loss: incorporation rate, in 1/s
  lam      relaxation rate of a small coverage disturbance, in 1/s
  phasors multiply exp(+i*omega*t), so a lag is a negative argument
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq


def integrate_surface(arrival, depth, omega, desorb, blocking=False, loss=0.0):
    """Integrate the rate equation; return steady theta and two harmonics
    of the desorption rate, taken over one period after the transient."""
    block = 1.0 if blocking else 0.0

    def net(theta, beam):
        return arrival * beam * (1 - block * theta) - loss * theta - desorb(theta)

    steady = brentq(lambda th: net(th, 1.0), 0.0, 1.0, xtol=1e-15)
    step = 1e-4 * steady
    decay = (net(steady - step, 1.0) - net(steady + step, 1.0)) / (2 * step)
    period = 2 * np.pi / omega
    start = np.ceil(30 / decay / period) * period
    times = start + period * np.arange(64) / 64
    run = solve_ivp(lambda t, y: net(y, 1 + depth * np.cos(omega * t)),
                    (0.0, start + period), [steady], method="DOP853",
                    t_eval=times, rtol=1e-11, atol=1e-15, max_step=period / 20)
    assert run.success
    signal = desorb(run.y[0])
    first = 2 * np.mean(signal * np.exp(-1j * omega * times))
    second = 2 * np.mean(signal * np.exp(-2j * omega * times))
    return steady, first, second


def lag(phasor):
    return -np.angle(phasor)


def transform_density(density, omega):
    """Fourier transform of a residence-time density by quadrature."""
    real = quad(density, 0, np.inf, weight="cos", wvar=omega, epsabs=1e-10)[0]
    imag = quad(density, 0, np.inf, weight="sin", wvar=omega, epsabs=1e-10)[0]
    return real - 1j * imag


# ---------- linear surface: full modulation depth is allowed ----------
for omega in (0.3, 1.0, 4.0):
    k_des, arrival = 1.3, 0.5
    _, h1, h2 = integrate_surface(arrival, 1.0, omega, lambda th: k_des * th)
    x = omega / k_des
    assert abs(lag(h1) - np.arctan(x)) < 1e-6
    assert abs(abs(h1) / arrival - 1 / np.sqrt(1 + x**2)) < 1e-6
    assert abs(h2) < 1e-7 * arrival

# ---------- incorporation shortens the residence time ----------
k_des, loss, omega, arrival = 1.0, 0.7, 1.5, 0.5
_, h1, _ = integrate_surface(arrival, 1.0, omega, lambda th: k_des * th, loss=loss)
assert abs(lag(h1) - np.arctan(omega / (k_des + loss))) < 1e-6
assert abs(h1 / arrival - k_des / (k_des + loss + 1j * omega)) < 1e-6
assert abs(lag(h1) - np.arctan(omega / k_des)) > 0.1

# ---------- site blocking at high coverage ----------
k_des, arrival, omega = 1.0, 1.5, 2.0
lam = k_des + arrival
theta_high, h1, _ = integrate_surface(arrival, 0.01, omega,
                                      lambda th: k_des * th, blocking=True)
lag_high = lag(h1)
lag_high_naive = np.arctan(omega / k_des)
assert abs(lag_high - np.arctan(omega / k_des * (1 - theta_high))) < 1e-5
assert abs(lag_high - lag_high_naive) > 0.1


def extra_lag(arrival, depth, omega, lam):
    return (arrival * depth)**2 / 4 * 3 * omega * lam / (
        (lam**2 + omega**2) * (lam**2 + 4 * omega**2))


def harmonic_ratio(arrival, depth, omega, lam):
    return arrival * depth / (2 * abs(lam + 2j * omega))


for depth in (0.1, 0.2):
    _, h1, h2 = integrate_surface(arrival, depth, omega,
                                  lambda th: k_des * th, blocking=True)
    shift = lag(h1) - np.arctan(omega / lam)
    assert abs(shift / extra_lag(arrival, depth, omega, lam) - 1) < 0.03
    assert abs(abs(h2 / h1) / harmonic_ratio(arrival, depth, omega, lam) - 1) < 0.03

# ---------- coverage-dependent desorption, with blocking and loss ----------
for strength in (1.5, -1.0):
    arrival, loss, omega = 0.5, 0.2, 1.2
    th0, h1, _ = integrate_surface(
        arrival, 0.005, omega, lambda th: th * np.exp(strength * th),
        blocking=True, loss=loss)
    slope = np.exp(strength * th0) * (1 + strength * th0)
    assert abs(lag(h1) - np.arctan(omega / (arrival + loss + slope))) < 2e-5

# ---------- second-order desorption halves the tangent ----------
th0, h1, _ = integrate_surface(0.3, 0.005, 1.0, lambda th: 2.0 * th**2)
assert abs(np.tan(lag(h1)) - 0.5 * th0 / 0.3) < 2e-5

# ---------- best frequency for finding tau from a phase ----------
x_grid = np.logspace(-1, 1, 2001)
nudge = 1e-5
amplify = (np.tan(np.arctan(x_grid) + nudge)
           - np.tan(np.arctan(x_grid) - nudge)) / (2 * nudge * x_grid)
assert np.allclose(amplify, (1 + x_grid**2) / x_grid, rtol=1e-6)
assert abs(x_grid[np.argmin(amplify)] - 1) < 0.01
assert abs(amplify.min() - 2) < 1e-4

# ---------- example: Bi on GaAs(001), rough typical parameters ----------
kb_ev = const.k / const.e
temp = 750.0               # surface temperature, K
energy = 1.8               # desorption energy, eV
prefactor = 1e13           # 1/s
flux = 2e13                # beam flux, 1/(cm2 s)
lattice_nm = 0.5653        # GaAs lattice constant
mass = 208.98 * const.atomic_mass
source_temp = 800.0        # K
sites = 2 / (lattice_nm * 1e-7)**2
arrival = flux / sites
pressure = (flux * 1e4 * np.sqrt(2 * np.pi * mass * const.k * source_temp)
            / const.torr)


def residence(temperature):
    return np.exp(energy / (kb_ev * temperature)) / prefactor


tau = residence(temp)
k_des = 1 / tau
depth = 0.2
freq = 1.0
omega = 2 * np.pi * freq
x = omega * tau
theta0, h1, _ = integrate_surface(arrival, depth, omega, lambda th: k_des * th)
base = lag(h1)
assert abs(base - np.arctan(x)) < 1e-6
assert abs(theta0 / (arrival * tau) - 1) < 1e-8
assert base / omega < tau
single = transform_density(lambda t: k_des * np.exp(-k_des * t), omega)
assert abs(single - 1 / (1 + 1j * x)) < 1e-6

rows = []
for f in (0.2, 1.0, 5.0):
    w = 2 * np.pi * f
    _, resp, _ = integrate_surface(arrival, depth, w, lambda th: k_des * th)
    assert abs(lag(resp) - np.arctan(w * tau)) < 1e-6
    rows.append((f, np.degrees(lag(resp)), abs(resp) / (arrival * depth)))

# ---------- desorption energy inferred from lags, blocking ignored ----------
temps = np.array([730.0, 750.0, 770.0])
lags_t, tau_seen, tau_pred = [], [], []
for t_surf in temps:
    tau_t = residence(t_surf)
    th_t, resp, _ = integrate_surface(arrival, depth, omega,
                                      lambda th: th / tau_t, blocking=True)
    lags_t.append(np.degrees(lag(resp)))
    tau_seen.append(np.tan(lag(resp)) / omega)
    tau_pred.append(tau_t / (1 + arrival * tau_t))
energy_seen = np.polyfit(1 / (kb_ev * temps), np.log(tau_seen), 1)[0]
energy_pred = np.polyfit(1 / (kb_ev * temps), np.log(tau_pred), 1)[0]
assert abs(energy_seen - energy_pred) < 1e-4

# ---------- sizes of neglected effects at the example frequency ----------
theta_block, h1_block, h2_block = integrate_surface(
    arrival, depth, omega, lambda th: k_des * th, blocking=True)
shift_block = lag(h1_block) - base
lam = k_des + arrival
shift_depth = extra_lag(arrival, depth, omega, lam)
ratio_depth = abs(h2_block / h1_block)
assert abs(ratio_depth / harmonic_ratio(arrival, depth, omega, lam) - 1) < 0.01

interaction = 0.2          # eV per monolayer, trial value
shift_inter = []
for sign in (1, -1):
    w_red = sign * interaction / (kb_ev * temp)
    _, resp, _ = integrate_surface(
        arrival, depth, omega, lambda th: k_des * th * np.exp(w_red * th))
    shift_inter.append(lag(resp) - base)
assert shift_inter[0] < 0 < shift_inter[1]

stick = 0.95               # trial value
_, h1_stick, _ = integrate_surface(stick * arrival, depth, omega,
                                   lambda th: k_des * th)
total = (1 - stick) * arrival * depth + h1_stick
assert abs(np.tan(lag(total)) - stick * x / (1 + (1 - stick) * x**2)) < 1e-6
shift_reflect = lag(total) - base

spread = 0.03              # standard deviation of site energy, eV, trial value
nodes, weights = np.polynomial.hermite.hermgauss(20)
weights = weights / weights.sum()
tau_sites = tau * np.exp(np.sqrt(2) * spread * nodes / (kb_ev * temp))


def site_average(w):
    return np.sum(weights / (1 + 1j * w * tau_sites))


mixture = transform_density(
    lambda t: np.sum(weights / tau_sites * np.exp(-t / tau_sites)), omega)
assert abs(mixture - site_average(omega)) < 1e-5
shift_spread = lag(mixture) - base
tau_apparent = [np.tan(lag(site_average(2 * np.pi * f))) / (2 * np.pi * f)
                for f in (0.2, 1.0, 5.0)]
assert tau_apparent[0] > tau_apparent[1] > tau_apparent[2]

temp_error = 5.0           # K, trial value
shift_temp = np.arctan(omega * residence(temp + temp_error)) - base

tau_split = 0.01           # lifetime of Bi2 before it splits, s, trial value
k_split = 1 / tau_split
serial = transform_density(
    lambda t: k_des * k_split / (k_split - k_des)
    * (np.exp(-k_des * t) - np.exp(-k_split * t)), omega)
shift_serial = lag(serial) - base
assert abs(shift_serial - np.arctan(omega * tau_split)) < 1e-5

# same steady coverage and residence time, but desorption in pairs
k_pair = arrival / theta0**2
_, h1_pair, _ = integrate_surface(arrival, 0.01, omega, lambda th: k_pair * th**2)
assert abs(np.tan(lag(h1_pair)) - x / 2) < 1e-4


def flight_phase(length, temperature, power):
    """Phase of the velocity average of exp(-i*omega*length/v)."""
    scale = np.sqrt(2 * const.k * temperature / mass)
    u = (np.arange(400000) + 0.5) * 8 / 400000
    weight = u**power * np.exp(-u**2)
    average = np.sum(weight * np.exp(-1j * omega * length / (scale * u)))
    return lag(average), scale


path_in, path_out = 0.2, 0.3   # m, chopper to surface and surface to ionizer
phase_in, scale_in = flight_phase(path_in, source_temp, 3)
phase_out, scale_out = flight_phase(path_out, temp, 2)
assert abs(phase_in / (omega * path_in * np.sqrt(np.pi) / (2 * scale_in)) - 1) < 2e-3
assert abs(phase_out / (omega * path_out * 2 / (np.sqrt(np.pi) * scale_out)) - 1) < 2e-3

# ---------- printed numbers ----------
deg = np.degrees
print("High-coverage test: k_des = 1 /s, arrival = 1.5 /s, omega = 2 rad/s")
print(f"  steady coverage                  {theta_high:.4f}")
print(f"  lag from integration             {deg(lag_high):.3f} deg")
print(f"  arctan(omega/k_des)              {deg(lag_high_naive):.3f} deg")
print("Example: Bi on GaAs(001), rough typical parameters")
print(f"  surface temperature              {temp:.0f} K")
print(f"  desorption energy                {energy:.2f} eV")
print(f"  prefactor                        {prefactor:.1e} 1/s")
print(f"  GaAs lattice constant            {lattice_nm:.4f} nm")
print(f"  site density                     {sites:.3e} 1/cm2")
print(f"  beam flux                        {flux:.1e} 1/(cm2 s)")
print(f"  source temperature               {source_temp:.0f} K")
print(f"  equivalent gas pressure          {pressure:.2e} Torr")
print(f"  arrival rate per site            {arrival:.5f} 1/s")
print(f"  modulation depth                 {depth:.2f}")
print(f"  thermal energy kT                {kb_ev * temp:.5f} eV")
print(f"  residence time tau               {tau:.4f} s")
print(f"  steady coverage                  {theta0:.5f}")
print(f"  omega at 1 Hz                    {omega:.4f} rad/s")
print(f"  omega*tau at 1 Hz                {x:.4f}")
print(f"  delay lag/omega at 1 Hz          {base / omega:.4f} s")
print(f"  best frequency 1/(2 pi tau)      {1 / (2 * np.pi * tau):.3f} Hz")
print(f"  tau error per 1 deg at 1 Hz      {100 * np.radians(1) * (1 + x**2) / x:.2f} %")
for f, angle, ratio in rows:
    print(f"  {f:.1f} Hz: lag {angle:.2f} deg, amplitude ratio {ratio:.4f}")
print("Lags at 1 Hz with site blocking, and tau read from them")
for t_surf, angle, seen in zip(temps, lags_t, tau_seen):
    print(f"  {t_surf:.0f} K: lag {angle:.2f} deg, tau {seen:.4f} s,"
          f" true {residence(t_surf):.4f} s")
print(f"  inferred desorption energy       {energy_seen:.4f} eV")
print("Change of lag at 1 Hz from neglected effects")
print(f"  site blocking                    {deg(shift_block):+.3f} deg")
print(f"  finite depth, extra lag          {deg(shift_depth):+.1e} deg")
print(f"  second/first harmonic            {ratio_depth:.1e}")
print(f"  repulsion {interaction:.1f} eV per layer       {deg(shift_inter[0]):+.3f} deg")
print(f"  attraction {interaction:.1f} eV per layer      {deg(shift_inter[1]):+.3f} deg")
print(f"  reflected fraction {1 - stick:.2f}          {deg(shift_reflect):+.2f} deg")
print(f"  site energy spread {spread:.2f} eV       {deg(shift_spread):+.2f} deg")
print("  apparent tau with spread, at 0.2, 1, 5 Hz: "
      + ", ".join(f"{v:.4f}" for v in tau_apparent) + " s")
print(f"  surface hotter by {temp_error:.0f} K            {deg(shift_temp):+.2f} deg")
print(f"  Bi2 splitting in {tau_split:.2f} s         {deg(shift_serial):+.2f} deg")
print(f"  flight in, {path_in:.1f} m                 {deg(phase_in):+.3f} deg")
print(f"  flight out, {path_out:.1f} m                {deg(phase_out):+.3f} deg")
print(f"  lag if desorption second order   {deg(lag(h1_pair)):.2f} deg")
print("every check passed")
```

Printed output:

```
High-coverage test: k_des = 1 /s, arrival = 1.5 /s, omega = 2 rad/s
  steady coverage                  0.6000
  lag from integration             38.660 deg
  arctan(omega/k_des)              63.435 deg
Example: Bi on GaAs(001), rough typical parameters
  surface temperature              750 K
  desorption energy                1.80 eV
  prefactor                        1.0e+13 1/s
  GaAs lattice constant            0.5653 nm
  site density                     6.259e+14 1/cm2
  beam flux                        2.0e+13 1/(cm2 s)
  source temperature               800 K
  equivalent gas pressure          2.33e-07 Torr
  arrival rate per site            0.03196 1/s
  modulation depth                 0.20
  thermal energy kT                0.06463 eV
  residence time tau               0.1246 s
  steady coverage                  0.00398
  omega at 1 Hz                    6.2832 rad/s
  omega*tau at 1 Hz                0.7828
  delay lag/omega at 1 Hz          0.1057 s
  best frequency 1/(2 pi tau)      1.277 Hz
  tau error per 1 deg at 1 Hz      3.60 %
  0.2 Hz: lag 8.90 deg, amplitude ratio 0.9880
  1.0 Hz: lag 38.05 deg, amplitude ratio 0.7874
  5.0 Hz: lag 75.67 deg, amplitude ratio 0.2475
Lags at 1 Hz with site blocking, and tau read from them
  730 K: lag 59.01 deg, tau 0.2649 s, true 0.2672 s
  750 K: lag 37.94 deg, tau 0.1241 s, true 0.1246 s
  770 K: lag 20.76 deg, tau 0.0603 s, true 0.0604 s
  inferred desorption energy       1.7920 eV
Change of lag at 1 Hz from neglected effects
  site blocking                    -0.110 deg
  finite depth, extra lag          +3.8e-06 deg
  second/first harmonic            2.1e-04
  repulsion 0.2 eV per layer       -0.673 deg
  attraction 0.2 eV per layer      +0.698 deg
  reflected fraction 0.05          -2.24 deg
  site energy spread 0.03 eV       -1.48 deg
  apparent tau with spread, at 0.2, 1, 5 Hz: 0.1363, 0.1181, 0.0953 s
  surface hotter by 5 K            -4.99 deg
  Bi2 splitting in 0.01 s         +3.60 deg
  flight in, 0.2 m                 +0.253 deg
  flight out, 0.3 m                +0.499 deg
  lag if desorption second order   21.38 deg
every check passed
```
